# Areal density of one defect in a 4 by 4 Si(100) cell: a program that tests the result

```python
# RESULT UNDER TEST: one defect per 4x4 Si(100) interface cell of side
# L = 4 a / sqrt(2) means an areal density N = 1/L^2 = 1/(8 a^2), about 4e13 cm^-2,
# far above typical device trap densities.
# Symbols: a = cubic lattice parameter of Si, D = trap density per energy and area,
# N_it = D integrated over the gap, kappa = relative permittivity,
# F = oxide field if every defect holds one positive elementary charge.
# Electrostatics is done in atomic units; lengths are in angstrom unless named otherwise.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.spatial import cKDTree
from scipy.special import j0

bohr = const.physical_constants["Bohr radius"][0] * 1e10
hartree = const.physical_constants["Hartree energy in eV"][0]
a = const.physical_constants["lattice parameter of silicon"][0] * 1e10
per_cm2 = 1e16                       # one per square angstrom, in cm^-2

# Rough typical inputs for a Si/SiO2 gate stack
D_low, D_high = 1e10, 1e11           # eV^-1 cm^-2, after hydrogen passivation
N_unpassivated = 1e12                # cm^-2
gap = 1.12                           # eV
kappa_si, kappa_ox = 11.7, 3.9
oxide_nm = 5.0
breakdown = 10.0                     # MV/cm
temperature = 300.0                  # K
gate_side_nm = 100.0
expansion = 2.6e-6                   # K^-1

# Derived formulas
side_1x1 = a / np.sqrt(2)
L = 4 * side_1x1
N = 1 / L**2                         # angstrom^-2
N_cm = N * per_cm2

# Test: explicit diamond crystal, coordinates in units of a/4
fcc = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
sites = {(x + s, y + s, z + s) for x, y, z in fcc for s in (0, 1)}


def is_translation(tx, ty):
    moved = {((x + tx) % 4, (y + ty) % 4, z) for x, y, z in sites}
    return moved == sites


translations = [(x, y) for x in range(-4, 5) for y in range(-4, 5)
                if (x, y) != (0, 0) and is_translation(x, y)]
shortest = min(np.hypot(x, y) for x, y in translations) * a / 4
assert abs(shortest - side_1x1) < 1e-10
assert is_translation(2, 2) and is_translation(2, -2)
layer_counts = []
for z in range(4):
    layer_counts.append(sum(
        (x % 4, y % 4, z) in sites
        for x in range(-1, 18) for y in range(-10, 10)
        if 0 <= x + y < 16 and 0 <= x - y < 16))
assert layer_counts == [16, 16, 16, 16]
atoms_per_layer = layer_counts[0]
surface_density = 2 / a**2
assert abs(atoms_per_layer * N / surface_density - 1) < 1e-12

# Test: count periodic defects in a large disc
index = np.arange(-310, 311)
i, j = np.meshgrid(index, index)
x_def = (8 * i + 8 * j) * a / 4
y_def = (8 * i - 8 * j) * a / 4
radius = 300 * L
count = np.sum((x_def - 3.1)**2 + (y_def + 1.7)**2 < radius**2)
N_counted = count / (np.pi * radius**2)
assert abs(N_counted / N - 1) < 1e-3   # only the disc edge is uncertain
assert 3.5e13 < N_cm < 4.5e13

# Comparison with device densities, including a profile rising to the band edges
N_low, N_high = D_low * gap, D_high * gap
N_u = quad(lambda e: D_high * 10**((2 * e / gap)**2), -gap / 2, gap / 2)[0]
ratios = [N_cm / n for n in (N_low, N_high, N_unpassivated, N_u)]
assert min(ratios) > 10
L_device = np.sqrt(per_cm2 / N_high)
n_device = L_device / side_1x1
gate_area_cm2 = (gate_side_nm * 1e-7)**2

# Field and gate shift if all defects are charged +1
N_au = N * bohr**2
field_unit = hartree / bohr * 100    # atomic unit of field in MV/cm
F = 4 * np.pi * N_au / kappa_ox * field_unit
F_device = F * N_high / N_cm
shift = -F * oxide_nm * 0.1          # MV/cm times nm equals 0.1 V
shift_device = shift * N_high / N_cm


def poisson(kappa, h, k, sheet_node, sheet, left, right):
    """Potential of a charge sheet with lateral wave number k, fixed end values."""
    n = len(kappa) - 1               # interior nodes; kappa lives on intervals
    band = np.zeros((3, n))
    band[1] = (kappa[:-1] + kappa[1:]) * (1 / h + h * k**2 / 2)
    band[0, 1:] = -kappa[1:-1] / h
    band[2, :-1] = -kappa[1:-1] / h
    rhs = np.zeros(n)
    rhs[sheet_node - 1] = 4 * np.pi * sheet
    rhs[0] += kappa[0] * left / h
    rhs[-1] += kappa[-1] * right / h
    return np.concatenate(([left], solve_banded((1, 1), band, rhs), [right]))


# Test: find the gate voltage that leaves silicon free of field
n_ox, n_si = 200, 300
h_ox = oxide_nm * 10 / bohr / n_ox
kappa_stack = np.r_[np.full(n_ox, kappa_ox), np.full(n_si, kappa_si)]
slopes = []
for gate in (0.0, 1.0):
    phi = poisson(kappa_stack, h_ox, 0.0, n_ox, N_au, gate, 0.0)
    slopes.append(phi[-1] - phi[-2])
flatband = -slopes[0] / (slopes[1] - slopes[0]) * hartree
assert abs(flatband / shift - 1) < 1e-6
assert F > breakdown > F_device

# Test: point-charge array against the Fourier series for its normal field
r2 = x_def**2 + y_def**2
inside = r2 < radius**2
m1, m2 = np.meshgrid(np.arange(-12, 13), np.arange(-12, 13))
G = 2 * np.pi / L * np.hypot(m1, m2)
for height in (0.5 * L, L):
    direct = np.sum(height / (r2[inside] + height**2)**1.5)
    direct += 2 * np.pi * N * height / np.hypot(radius, height)
    series = 2 * np.pi * N * np.sum(np.exp(-G * height))
    assert abs(direct / series - 1) < 1e-4
ripple = direct / (2 * np.pi * N) - 1  # last height is L
assert 0 < ripple < 0.02

# Test: interaction of charges in the plane between two dielectrics
h, half = 0.01, 2000
kappa_two = np.r_[np.full(half, kappa_ox), np.full(half, kappa_si)]
for k in (0.5, 1.0):
    numeric = poisson(kappa_two, h, k, half, 1.0, 0.0, 0.0)[half]
    assert abs(numeric * k * (kappa_si + kappa_ox) / (4 * np.pi) - 1) < 1e-4
hankel = quad(lambda k: j0(k) * np.exp(-0.05 * k), 0, 500, limit=2000)[0]
assert abs(hankel - 1 / np.hypot(1, 0.05)) < 1e-6


def pair_energy(distance):
    return 2 * hartree * bohr / ((kappa_si + kappa_ox) * distance)


# Test: mean nearest distance for randomly placed defects
rng = np.random.default_rng(7)
points = rng.random((100000, 2))
nearest = cKDTree(points, boxsize=1.0).query(points, k=2)[0][:, 1].mean()
assert abs(nearest * 2 * np.sqrt(len(points)) - 1) < 0.01  # sampling noise
d_random = L_device / 2
kT = const.k * temperature / const.e
assert pair_energy(L) > kT > pair_energy(d_random)

# Sensitivity of the density to the lattice parameter
change_1pc = 100 * (1 / 1.01**2 - 1)
change_heat = 100 * (1 / (1 + expansion * 100)**2 - 1)

print(f"Si lattice parameter: {a:.4f} angstrom")
print(f"1x1 surface side: {side_1x1:.3f} angstrom")
print(f"4x4 cell side: {L:.2f} angstrom")
print(f"4x4 cell area: {L**2:.1f} angstrom^2")
print(f"Si atoms per layer in cell: {atoms_per_layer}")
print(f"Si atoms per area in one layer: {surface_density*per_cm2:.3e} cm^-2")
print(f"Defect density, one per cell: {N:.5f} angstrom^-2")
print(f"Defect density, one per cell: {N_cm:.3e} cm^-2")
print(f"Defect density with side 15.4 angstrom: {per_cm2/15.4**2:.3e} cm^-2")
print(f"Defect density counted in disc: {N_counted*per_cm2:.3e} cm^-2")
print(f"Input D, low and high: {D_low:.0e}, {D_high:.0e} eV^-1 cm^-2")
print(f"Input gap: {gap:.2f} eV")
print(f"N_it from low D: {N_low:.2e} cm^-2")
print(f"N_it from high D: {N_high:.2e} cm^-2")
print(f"Input unpassivated density: {N_unpassivated:.0e} cm^-2")
print(f"Ratio cell / low N_it: {ratios[0]:.0f}")
print(f"Ratio cell / high N_it: {ratios[1]:.0f}")
print(f"Ratio cell / unpassivated: {ratios[2]:.0f}")
print(f"N_it, high D rising tenfold to edges: {N_u:.2e} cm^-2")
print(f"Ratio cell / rising-D N_it: {ratios[3]:.0f}")
print(f"Ratio, high D, two levels per defect: {2*ratios[1]:.0f}")
print(f"Cell side for high N_it: {L_device/10:.1f} nm")
print(f"That side in 1x1 units: {n_device:.0f}")
print(f"Si atoms per layer in that cell: {n_device**2:.0f}")
print(f"Gate side: {gate_side_nm:.0f} nm")
print(f"Defects under gate at cell density: {N_cm*gate_area_cm2:.0f}")
print(f"Traps under gate at high N_it: {N_high*gate_area_cm2:.1f}")
print(f"Input permittivities Si, SiO2: {kappa_si}, {kappa_ox}")
print(f"Oxide thickness: {oxide_nm:.1f} nm")
print(f"Oxide field, all cell defects charged: {F:.1f} MV/cm")
print(f"Oxide field, high N_it all charged: {F_device:.3f} MV/cm")
print(f"Input rough breakdown field: {breakdown:.0f} MV/cm")
print(f"Flat-band gate shift, cell density: {shift:.2f} V")
print(f"Flat-band gate shift by Poisson solver: {flatband:.2f} V")
print(f"Flat-band gate shift, high N_it: {shift_device:.4f} V")
print(f"Field ripple above a charge at height L: {100*ripple:.2f} %")
print(f"Pair energy at cell side: {pair_energy(L):.3f} eV")
print(f"Mean nearest distance at high N_it: {d_random/10:.1f} nm")
print(f"Pair energy at that distance: {pair_energy(d_random):.4f} eV")
print(f"kT at {temperature:.0f} K: {kT:.4f} eV")
print(f"Density change, lattice 1 % larger: {change_1pc:.2f} %")
print(f"Density change, 100 K warmer: {change_heat:.3f} %")
print("all good")
```

Output:

```
Si lattice parameter: 5.4310 angstrom
1x1 surface side: 3.840 angstrom
4x4 cell side: 15.36 angstrom
4x4 cell area: 236.0 angstrom^2
Si atoms per layer in cell: 16
Si atoms per area in one layer: 6.781e+14 cm^-2
Defect density, one per cell: 0.00424 angstrom^-2
Defect density, one per cell: 4.238e+13 cm^-2
Defect density with side 15.4 angstrom: 4.217e+13 cm^-2
Defect density counted in disc: 4.238e+13 cm^-2
Input D, low and high: 1e+10, 1e+11 eV^-1 cm^-2
Input gap: 1.12 eV
N_it from low D: 1.12e+10 cm^-2
N_it from high D: 1.12e+11 cm^-2
Input unpassivated density: 1e+12 cm^-2
Ratio cell / low N_it: 3784
Ratio cell / high N_it: 378
Ratio cell / unpassivated: 42
N_it, high D rising tenfold to edges: 3.12e+11 cm^-2
Ratio cell / rising-D N_it: 136
Ratio, high D, two levels per defect: 757
Cell side for high N_it: 29.9 nm
That side in 1x1 units: 78
Si atoms per layer in that cell: 6054
Gate side: 100 nm
Defects under gate at cell density: 4238
Traps under gate at high N_it: 11.2
Input permittivities Si, SiO2: 11.7, 3.9
Oxide thickness: 5.0 nm
Oxide field, all cell defects charged: 19.7 MV/cm
Oxide field, high N_it all charged: 0.052 MV/cm
Input rough breakdown field: 10 MV/cm
Flat-band gate shift, cell density: -9.83 V
Flat-band gate shift by Poisson solver: -9.83 V
Flat-band gate shift, high N_it: -0.0260 V
Field ripple above a charge at height L: 0.80 %
Pair energy at cell side: 0.120 eV
Mean nearest distance at high N_it: 14.9 nm
Pair energy at that distance: 0.0124 eV
kT at 300 K: 0.0259 eV
Density change, lattice 1 % larger: -1.97 %
Density change, 100 K warmer: -0.052 %
all good
```
